# Growth per cycle in atomic layer epitaxy with unsaturated pulses: test program

```python
# RESULT UNDER TEST: alternating pulses A and B convert fractions a and b of
# the sites available to them. Repeated cycling settles at a growth per cycle
#     G = a*b / (a + b - a*b)      (unit: growth per cycle for a = b = 1).
# x = fraction of sites open to A; 1 - x = fraction open to B.
# Dose kappa = integrated first-order rate of a pulse; a = 1 - exp(-kappa).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def settled_growth(a, b):
    return a * b / (a + b - a * b)


def cycle_growths(a, b, x_start, cycles):
    """Follow the site balance pulse by pulse; return growth in each cycle."""
    open_a, open_b, growths = x_start, 1.0 - x_start, []
    for _ in range(cycles):
        converted = a * open_a
        open_a, open_b = open_a - converted, open_b + converted
        growths.append(converted)
        reopened = b * open_b
        open_a, open_b = open_a + reopened, open_b - reopened
    return np.array(growths)


# --- Test: random simulation of individual sites
rng = np.random.default_rng(7)
worst_random = 0.0
for a, b in [(0.15, 0.9), (0.5, 0.5), (0.3, 0.2), (1.0, 0.4)]:
    is_open_a = np.ones(100000, dtype=bool)
    events = 0
    for cycle in range(80):
        hit = is_open_a & (rng.random(is_open_a.size) < a)
        is_open_a[hit] = False
        if cycle >= 60:
            events += hit.sum()
        hit = (~is_open_a) & (rng.random(is_open_a.size) < b)
        is_open_a[hit] = True
    simulated = events / (20 * is_open_a.size)
    worst_random = max(worst_random, abs(simulated - settled_growth(a, b)))
# statistical error is below 4e-4
assert worst_random < 2e-3

# --- Test: transient sum, bounds and mean waiting time
for a, b in [(0.15, 0.9), (0.5, 0.5), (0.3, 0.2), (0.8, 0.6)]:
    for x_start in (0.0, 0.35, 1.0):
        r = (1 - a) * (1 - b)
        x_fixed = b / (a + b - a * b)
        for n in (1, 4, 25):
            closed = (n * settled_growth(a, b)
                      + a * (x_start - x_fixed) * (1 - r**n) / (1 - r))
            assert abs(cycle_growths(a, b, x_start, n).sum() - closed) < 1e-11
        late = cycle_growths(a, b, x_start, 300)[-1]
        assert abs(late - settled_growth(a, b)) < 1e-12
        assert a * b < late < min(a, b)
    j = np.arange(400)[:, None]
    k = np.arange(400)[None, :]
    chance = b * (1 - b)**j * a * (1 - a)**k
    mean_gap = np.sum((j + 1 + k) * chance)
    assert abs(mean_gap - 1 / settled_growth(a, b)) < 1e-9


# --- Test: first-order uptake converts a constant fraction; pairwise does not
def pulse_shape(t):
    return 3.0 * t * np.exp(-1.7 * t)


shape_dose = quad(pulse_shape, 0, 4)[0]


def converted_fraction(x_start, order):
    sol = solve_ivp(lambda t, x: -pulse_shape(t) * x**order, (0, 4),
                    [x_start], rtol=1e-10, atol=1e-12)
    return 1 - sol.y[0, -1] / x_start


for x_start in (0.2, 0.9):
    assert abs(converted_fraction(x_start, 1) - (1 - np.exp(-shape_dose))) < 1e-7
assert converted_fraction(0.9, 2) - converted_fraction(0.2, 2) > 0.1

# --- Worked example: zinc oxide from diethylzinc (A) and water (B), SI inside
kB, amu, torr, nm = const.k, const.atomic_mass, const.torr, 1e-9
T = 450.0
saturated = 0.20 * nm
lattice_a, lattice_c = 0.325 * nm, 0.521 * nm
cell_volume = np.sqrt(3) / 2 * lattice_a**2 * lattice_c
site_density = saturated * 2 / cell_volume      # two ZnO units per cell
mass_a = (65.38 + 4 * 12.011 + 10 * 1.008) * amu
mass_b = (2 * 1.008 + 15.999) * amu
exposure_a, exposure_b = 1.0e-3 * torr, 2.0e-3 * torr     # Pa s
prob_a, prob_b = 7e-3, 1e-3


def flux_per_pressure(mass):
    return 1 / np.sqrt(2 * np.pi * mass * kB * T)


# --- Test: impingement flux from the Maxwell velocity distribution
for mass in (mass_a, mass_b):
    width = np.sqrt(kB * T / mass)
    mean_inward = width * quad(
        lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
    assert abs(mean_inward / (kB * T) / flux_per_pressure(mass) - 1) < 1e-8

kappa_a = prob_a * exposure_a * flux_per_pressure(mass_a) / site_density
kappa_b = prob_b * exposure_b * flux_per_pressure(mass_b) / site_density
a, b = 1 - np.exp(-kappa_a), 1 - np.exp(-kappa_b)
G = settled_growth(a, b)
r = (1 - a) * (1 - b)


# --- Rate equations through whole cycles, with optional neglected effects
def run_pulse(x, take_a, take_b, steps=50):
    """Runge-Kutta over one pulse; returns open fraction and A conversions."""
    h = 1.0 / steps
    grown = 0.0

    def rates(x_now):
        up = take_a(x_now)
        return take_b(1 - x_now) - up, up

    for _ in range(steps):
        d1, g1 = rates(x)
        d2, g2 = rates(x + h * d1 / 2)
        d3, g3 = rates(x + h * d2 / 2)
        d4, g4 = rates(x + h * d3)
        x += h * (d1 + 2 * d2 + 2 * d3 + d4) / 6
        grown += h * (g1 + 2 * g2 + 2 * g3 + g4) / 6
    return x, grown


def rate_growth(dose_a, dose_b, film_a=0.0, film_b=0.0, order=1,
                leak=0.0, loss=0.0):
    def take_a(x):
        return dose_a * x**order / (1 + film_a * x)

    def take_b(y):
        return dose_b * y**order / (1 + film_b * y)

    x = 1.0
    for _ in range(60):
        x, grown_1 = run_pulse(x, take_a, lambda y: leak * take_b(y))
        lost_1 = loss * (1 - x)
        x += lost_1
        x, grown_2 = run_pulse(x, lambda z: leak * take_a(z), take_b)
        lost_2 = loss * (1 - x)
        x += lost_2
    return grown_1 + grown_2 - lost_1 - lost_2


assert abs(rate_growth(kappa_a, kappa_b) - G) < 1e-7

# Gas depletion across a diffusion layer
layer = 0.01
diff_a, diff_b = 100e-4, 400e-4
speed_a = kB * T * flux_per_pressure(mass_a)    # quarter of the mean speed
speed_b = kB * T * flux_per_pressure(mass_b)
beta_a = prob_a * speed_a * layer / diff_a
beta_b = prob_b * speed_b * layer / diff_b

# --- Test: depletion factor from a discretized diffusion problem
cells = 40
dz = layer / cells
for x_open in (0.3, 1.0):
    matrix = np.zeros((cells + 1, cells + 1))
    source = np.zeros(cells + 1)
    matrix[0, 0] = source[0] = 1.0
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [1, -2, 1]
    matrix[cells, cells - 1] = diff_a / dz
    matrix[cells, cells] = -diff_a / dz - prob_a * x_open * speed_a
    surface = np.linalg.solve(matrix, source)[-1]
    assert abs(surface - 1 / (1 + beta_a * x_open)) < 1e-9

G_film = rate_growth(kappa_a, kappa_b, film_a=beta_a, film_b=beta_b)
G_pair = rate_growth(kappa_a, kappa_b, order=2)
G_mixed = np.mean([rate_growth(f * kappa_a, f * kappa_b) for f in (0.5, 1.5)])
purge, clearing = 5.0, 0.5
leak = np.exp(-purge / clearing)
G_leak = rate_growth(kappa_a, kappa_b, leak=leak)
barrier, attempt = 1.5, 1e13


def purge_loss(temperature):
    rate = attempt * np.exp(-barrier * const.e / (kB * temperature))
    return 1 - np.exp(-rate * purge)


loss_450, loss_500 = purge_loss(T), purge_loss(500.0)
G_loss_450 = rate_growth(kappa_a, kappa_b, loss=loss_450)
G_loss_500 = rate_growth(kappa_a, kappa_b, loss=loss_500)


def change(value):
    return 100 * (value / G - 1)


a2, b2 = 1 - np.exp(-2 * kappa_a), 1 - np.exp(-2 * kappa_b)
first = cycle_growths(a, b, 1.0, 100)
sat_nm = saturated / nm

print(f"random-site test, largest deviation of G: {worst_random:.1e}")
print(f"temperature: {T:.0f} K")
print(f"saturated growth: {sat_nm:.2f} nm/cycle")
print(f"lattice constants a, c: {lattice_a/nm:.3f}, {lattice_c/nm:.3f} nm")
print(f"site density: {site_density*nm**2:.2f} per nm2")
print(f"molar mass A, B: {mass_a/amu:.2f}, {mass_b/amu:.2f} g/mol")
print(f"exposure A, B: {exposure_a/torr:.4f}, {exposure_b/torr:.4f} Torr s")
print(f"reaction probability A, B: {prob_a:.4f}, {prob_b:.4f}")
print(f"dose kappa A, B: {kappa_a:.4f}, {kappa_b:.4f}")
print(f"converted fraction a: {a:.4f}")
print(f"converted fraction b: {b:.4f}")
print(f"settled open fraction x*: {b/(a+b-a*b):.4f}")
print(f"settled growth G: {G:.4f} of saturated")
print(f"settled growth: {G*sat_nm:.4f} nm/cycle")
print(f"mean cycles between growth events 1/G: {1/G:.4f}")
print(f"product a*b: {a*b:.4f}; smaller of a, b: {min(a, b):.4f}")
print(f"memory factor r per cycle: {r:.4f}")
for n in range(5):
    print(f"growth in cycle {n+1}, all sites open at start: {first[n]:.4f}")
print(f"thickness after 100 cycles: {first.sum()*sat_nm:.3f} nm")
print(f"100 times settled growth: {100*G*sat_nm:.3f} nm")
print(f"G with exposure A doubled: {settled_growth(a2, b):.4f}")
print(f"G with exposure B doubled: {settled_growth(a, b2):.4f}")
print(f"G with both doubled: {settled_growth(a2, b2):.4f}")
print(f"diffusion layer: {layer*100:.1f} cm")
print(f"diffusivity A, B: {diff_a*1e4:.0f}, {diff_b*1e4:.0f} cm2/s")
print(f"depletion parameter beta A, B: {beta_a:.3f}, {beta_b:.3f}")
print(f"G with gas depletion: {G_film:.4f} ({change(G_film):+.1f} %)")
print(f"G with pairwise uptake: {G_pair:.4f} ({change(G_pair):+.1f} %)")
print(f"G, half sites 0.5 and half 1.5 dose: {G_mixed:.4f}"
      f" ({change(G_mixed):+.1f} %)")
print(f"purge time, clearing time: {purge:.1f}, {clearing:.1f} s")
print(f"residual gas fraction after purge: {leak:.2e}")
print(f"change of G by pulse overlap: {change(G_leak):+.4f} %")
print(f"loss barrier: {barrier:.2f} eV; attempt rate: {attempt:.0e} per s")
print(f"fraction lost per purge at 450 K: {loss_450:.2e}")
print(f"change of G by loss at 450 K: {change(G_loss_450):+.3f} %")
print(f"fraction lost per purge at 500 K: {loss_500:.2e}")
print(f"change of G by 500 K loss, same doses: {change(G_loss_500):+.2f} %")
print("success")
```

Printed output:

```
random-site test, largest deviation of G: 5.6e-04
temperature: 450 K
saturated growth: 0.20 nm/cycle
lattice constants a, c: 0.325, 0.521 nm
site density: 8.39 per nm2
molar mass A, B: 123.50, 18.02 g/mol
exposure A, B: 0.0010, 0.0020 Torr s
reaction probability A, B: 0.0070, 0.0010
dose kappa A, B: 1.2427, 0.9297
converted fraction a: 0.7114
converted fraction b: 0.6053
settled open fraction x*: 0.6831
settled growth G: 0.4860 of saturated
settled growth: 0.0972 nm/cycle
mean cycles between growth events 1/G: 2.0577
product a*b: 0.4306; smaller of a, b: 0.6053
memory factor r per cycle: 0.1139
growth in cycle 1, all sites open at start: 0.7114
growth in cycle 2, all sites open at start: 0.5117
growth in cycle 3, all sites open at start: 0.4889
growth in cycle 4, all sites open at start: 0.4863
growth in cycle 5, all sites open at start: 0.4860
thickness after 100 cycles: 9.770 nm
100 times settled growth: 9.720 nm
G with exposure A doubled: 0.5738
G with exposure B doubled: 0.6289
G with both doubled: 0.7841
diffusion layer: 1.0 cm
diffusivity A, B: 100, 400 cm2/s
depletion parameter beta A, B: 0.486, 0.045
G with gas depletion: 0.4476 (-7.9 %)
G with pairwise uptake: 0.2505 (-48.5 %)
G, half sites 0.5 and half 1.5 dose: 0.4603 (-5.3 %)
purge time, clearing time: 5.0, 0.5 s
residual gas fraction after purge: 4.54e-05
change of G by pulse overlap: +0.0055 %
loss barrier: 1.50 eV; attempt rate: 1e+13 per s
fraction lost per purge at 450 K: 7.93e-04
change of G by loss at 450 K: -0.100 %
fraction lost per purge at 500 K: 3.73e-02
change of G by 500 K loss, same doses: -4.62 %
success
```
